**Slowing down of a 5 eV copper atom in 0.5 Pa argon**

For hard-sphere collisions, the program tests the mean path $L=\lambda N$ to 90 percent energy loss, with $N=1+(q^{-\alpha/\gamma}-1)/\alpha$. Here $\lambda$ is the mean free path, $q$ the remaining energy fraction, $\gamma=4Mm/(M+m)^2$ for copper mass $M$ and argon mass $m$, and $\alpha=1-\gamma$. A three-dimensional simulation built from impact geometry and conservation laws gives 3.586 collisions and 10.52 cm, against 3.589 and 10.5 cm from the formulas. The program asserts this agreement, the uniform energy distribution after one collision, the mean logarithmic loss, the mean energy at fixed path, and $N$ for two other mass ratios. It also asserts that thermal motion of the gas changes the mean path by less than 10 percent; the output shows about 1 percent. A screened soft potential lengthens the continuous-loss path by 9 percent, after its deflection integral has been tested on an inverse-square potential. This is not the change in $L$ itself: following atoms collision by collision in the same potential, which the program does not do, gives a mean path of about 13.4 cm, 28 percent more than for hard spheres. Heating the gas to 450 K at fixed pressure raises $L$ to 15.8 cm, the largest of the changes printed.

## Check in Python

```python
"""
Result under test: a fast atom (mass M) in a cold gas (mass m) with
hard-sphere collisions first falls to a fraction q of its energy after
a mean path L = lambda * N, where
    N = 1 + (q**(-alpha/gamma) - 1)/alpha,
    gamma = 4 M m/(M+m)**2,  alpha = 1 - gamma,  alpha <= q < 1,
    lambda = k T/(p pi d**2).
p, T: gas pressure and temperature; d: centre distance at contact.
The simulation uses only impact geometry and conservation laws.
Atomic masses, radii and plasma conditions are inputs.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

rng = np.random.default_rng(12345)
kB, eV, amu = const.k, const.e, const.atomic_mass


def length(vectors):
    return np.sqrt(np.sum(vectors**2, axis=1))


def collide(v, u, M, m):
    """Velocity of the fast atom after a hit at a random disc point."""
    g = v - u
    g_hat = g / length(g)[:, None]
    b_squared = rng.random(len(v))          # (impact parameter / d)^2
    side = np.cross(g_hat, rng.normal(size=v.shape))
    side /= length(side)[:, None]
    centres = (np.sqrt(1 - b_squared)[:, None] * g_hat
               + np.sqrt(b_squared)[:, None] * side)
    normal_speed = np.sum(g * centres, axis=1)[:, None]
    return v - 2 * m / (M + m) * normal_speed * centres


def slow_down(M, m, E_start, q, density, sigma, T_gas, n_atoms):
    """Follow atoms until their energy first is at most q*E_start."""
    v_start = np.sqrt(2 * E_start / M)
    v = np.zeros((n_atoms, 3))
    v[:, 2] = v_start
    position = np.zeros((n_atoms, 3))
    path = np.zeros(n_atoms)
    hits = np.zeros(n_atoms)
    active = np.arange(n_atoms)
    u_thermal = np.sqrt(kB * T_gas / m)
    while active.size:
        va = v[active]
        speed = length(va)
        g_max = speed + 7 * u_thermal       # bound on relative speed
        dt = rng.exponential(size=active.size) / (density * sigma * g_max)
        position[active] += va * dt[:, None]
        path[active] += speed * dt
        u = u_thermal * rng.normal(size=va.shape)
        real = rng.random(active.size) * g_max < length(va - u)
        struck = active[real]
        v[struck] = collide(va[real], u[real], M, m)
        hits[struck] += 1
        ratio = np.sum(v[active]**2, axis=1) / v_start**2
        active = active[ratio > q]
    end_ratio = np.sum(v**2, axis=1) / v_start**2
    return path, hits, position, end_ratio


def mean_energy_at_path(M, m, s_over_lambda, n_atoms):
    """Mean energy fraction after a fixed path in cold gas."""
    v = np.zeros((n_atoms, 3))
    v[:, 2] = 1.0
    left = np.full(n_atoms, float(s_over_lambda))
    active = np.arange(n_atoms)
    while active.size:
        left[active] -= rng.exponential(size=active.size)
        active = active[left[active] > 0]
        if active.size:
            va = v[active]
            v[active] = collide(va, np.zeros_like(va), M, m)
    return np.mean(np.sum(v**2, axis=1))


def mean_collisions(M, m, q):
    gamma = 4 * M * m / (M + m)**2
    alpha = 1 - gamma
    assert 0 < alpha <= q < 1
    return 1 + (q**(-alpha / gamma) - 1) / alpha


# ---------- inputs ----------
M, m = 63.546 * amu, 39.948 * amu
E0_eV, q = 5.0, 0.1
p, T, d = 0.5, 300.0, 0.30e-9
gap = 0.10                                  # rough target-substrate gap, m
T_hot = 450.0                               # rough heated-gas temperature
n_atoms = 200000

# ---------- formulas ----------
density = p / (kB * T)
sigma = np.pi * d**2
mfp = 1 / (density * sigma)
gamma = 4 * M * m / (M + m)**2
alpha = 1 - gamma
N = mean_collisions(M, m, q)
L = mfp * N
n_mean_energy = np.log(q) / np.log(1 - gamma / 2)
xi = 1 + alpha * np.log(alpha) / gamma
n_log = np.log(1 / q) / xi
s_mean_energy = 2 * mfp / gamma * np.log(1 / q)

# ---------- one collision: energy must be uniform on [alpha, 1] ----------
v_one = np.zeros((n_atoms, 3))
v_one[:, 2] = 1.0
after = np.sum(collide(v_one, np.zeros_like(v_one), M, m)**2, axis=1)
levels = np.linspace(0.05, 0.95, 19)
assert np.max(np.abs(np.quantile(after, levels)
                     - (alpha + gamma * levels))) < 0.008
assert abs(np.mean(-np.log(after)) - xi) < 0.01

# ---------- full slowing down in cold gas ----------
path, hits, position, end_ratio = slow_down(
    M, m, E0_eV * eV, q, density, sigma, 0.0, n_atoms)
assert abs(hits.mean() - N) < 0.025
assert abs(path.mean() / L - 1) < 0.01
log_loss = np.mean(-np.log(end_ratio))
assert abs(log_loss - xi * N) < 0.02
assert n_log < hits.mean() - 0.3            # overshoot matters

# other mass ratios, including the equal-mass limit
hits_two = slow_down(2 * m, m, eV, 0.2, density, sigma, 0.0, n_atoms)[1]
N_two = mean_collisions(2 * m, m, 0.2)
assert abs(hits_two.mean() - N_two) < 0.025
hits_equal = slow_down(m, m, eV, q, density, sigma, 0.0, n_atoms)[1]
N_equal = 1 - np.log(q)
assert abs(hits_equal.mean() - N_equal) < 0.025

# mean energy at fixed path
fraction_at_L = mean_energy_at_path(M, m, L / mfp, n_atoms)
fraction_formula = np.exp(-gamma * L / (2 * mfp))
assert abs(fraction_at_L - fraction_formula) < 0.005
fraction_late = mean_energy_at_path(M, m, s_mean_energy / mfp, n_atoms)
assert abs(fraction_late - q) < 0.004

# ---------- neglected effect: thermal motion of the gas ----------
path_warm = slow_down(M, m, E0_eV * eV, q, density, sigma, T, n_atoms)[0]
thermal_ratio = path_warm.mean() / path.mean()
assert abs(thermal_ratio - 1) < 0.1

# ---------- neglected effect: soft repulsion (eV and nm here) ----------
nodes, weights = np.polynomial.legendre.leggauss(80)
y, wy = (nodes + 1) / 2, weights / 2
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
bohr = const.physical_constants["Bohr radius"][0] * 1e9
Z1, Z2 = 29, 18
screening = 0.8854 * bohr / (Z1**0.23 + Z2**0.23)


def universal_potential(r):
    x = r / screening
    phi = (0.18175 * np.exp(-3.19980 * x) + 0.50986 * np.exp(-0.94229 * x)
           + 0.28022 * np.exp(-0.40290 * x) + 0.02817 * np.exp(-0.20162 * x))
    return Z1 * Z2 * coulomb / r * phi


def deflection(b, E_cm, potential):
    """Classical centre-of-mass deflection angle."""
    def radial(r):
        return 1 - potential(r) / E_cm - (b / r)**2
    r_min = brentq(radial, 1e-3, 50.0, xtol=1e-14, rtol=1e-14)
    x = 1 - y**2                            # x = r_min / r
    integral = np.sum(wy * 2 * y / np.sqrt(radial(r_min / x)))
    return np.pi - 2 * b / r_min * integral


# check the integrator on V = K/r^2, whose deflection is known
K, E_test = 0.08, 1.5
for b in (0.05, 0.2, 0.6):
    known = np.pi * (1 - b / np.sqrt(b**2 + K / E_test))
    assert abs(deflection(b, E_test, lambda r: K / r**2) - known) < 1e-6


def momentum_transfer(E_lab):
    E_cm = E_lab * m / (M + m)
    b_max = 1.5
    chi = np.array([deflection(b, E_cm, universal_potential)
                    for b in b_max * y])
    return 2 * np.pi * np.sum(b_max * wy * b_max * y * (1 - np.cos(chi)))


sigma_nm2 = sigma * 1e18
soft_high = momentum_transfer(E0_eV)
soft_low = momentum_transfer(q * E0_eV)
t, wt = np.polynomial.legendre.leggauss(8)
energies = E0_eV * q**((t + 1) / 2)         # Gauss nodes in log energy
soft_ratio = sigma_nm2 * np.sum(
    wt / 2 / np.array([momentum_transfer(E) for E in energies]))
assert soft_high < soft_low
assert 1 < soft_ratio < 3

# ---------- neglected effect: wave nature ----------
v_end = np.sqrt(2 * q * E0_eV * eV / M)
wavelength = const.h / (M * m / (M + m) * v_end)
assert wavelength < 0.1 * d

# ---------- output ----------
print(f"copper mass: {M/amu:.3f} u; argon mass: {m/amu:.3f} u")
print(f"start energy: {E0_eV:.1f} eV; final energy: {q*E0_eV:.1f} eV")
print(f"pressure: {p:.1f} Pa; gas temperature: {T:.0f} K")
print(f"contact distance d: {d*1e9:.2f} nm")
print(f"gas density: {density:.3e} m^-3")
print(f"hard-sphere cross-section: {sigma_nm2:.4f} nm^2")
print(f"mean free path: {mfp*100:.2f} cm")
print(f"gamma (largest fractional loss): {gamma:.4f}")
print(f"alpha = 1 - gamma: {alpha:.4f}")
print(f"mean fractional loss gamma/2: {gamma/2:.4f}")
print(f"exponent alpha/gamma: {alpha/gamma:.4f}")
print(f"q^(-alpha/gamma): {q**(-alpha/gamma):.4f}")
print(f"mean collisions N, formula: {N:.3f}")
print(f"mean collisions N, simulation: {hits.mean():.3f}")
print(f"MAIN RESULT mean path L, formula: {L*100:.1f} cm")
print(f"MAIN RESULT mean path L, formula: {L*1000:.0f} mm")
print(f"mean path L, simulation: {path.mean()*100:.2f} cm")
print(f"pressure times L: {p*L*100:.2f} Pa cm")
print(f"simulated atoms per run: {n_atoms}")
print(f"standard deviation of path: {path.std()*100:.1f} cm")
p10, p50, p90 = np.percentile(path, [10, 50, 90]) * 100
print(f"path percentiles 10, 50, 90: {p10:.1f}, {p50:.1f}, {p90:.1f} cm")
print(f"mean forward displacement: {position[:,2].mean()*100:.1f} cm")
print(f"mean net distance from start: {length(position).mean()*100:.1f} cm")
print(f"rough gap: {gap*100:.0f} cm")
print(f"uncollided fraction over gap: {np.exp(-gap/mfp):.4f}")
print(f"collisions from mean-energy rule: {n_mean_energy:.3f}")
print(f"mean log loss xi: {xi:.4f}")
print(f"collisions from log rule: {n_log:.3f}")
print(f"xi*N: {xi*N:.3f}; simulated mean log loss: {log_loss:.3f}")
print(f"geometric-mean end energy: {E0_eV*np.exp(-log_loss):.3f} eV")
print(f"mean energy fraction at path L, formula: {fraction_formula:.4f}")
print(f"mean energy fraction at path L, simulation: {fraction_at_L:.4f}")
print(f"path where mean energy is 10%: {s_mean_energy*100:.1f} cm")
print(f"simulated energy fraction there: {fraction_late:.4f}")
print(f"M=2m, q=0.2: N formula {N_two:.3f}, sim {hits_two.mean():.3f}")
print(f"M=m, q=0.1: N formula {N_equal:.3f}, sim {hits_equal.mean():.3f}")
print(f"thermal energy kT: {kB*T/eV:.4f} eV")
print(f"path ratio, thermal gas / cold gas: {thermal_ratio:.3f}")
print(f"soft cross-section at start energy: {soft_high:.4f} nm^2")
print(f"soft cross-section at final energy: {soft_low:.4f} nm^2")
print(f"continuous-loss path ratio, soft / hard spheres: {soft_ratio:.2f}")
print(f"L scaled by continuous-loss ratio: {L*soft_ratio*100:.1f} cm")
print(f"heated gas temperature: {T_hot:.0f} K")
print(f"mean free path in heated gas: {mfp*T_hot/T*100:.2f} cm")
print(f"L in heated gas: {L*T_hot/T*100:.1f} cm")
print(f"relative de Broglie wavelength at end: {wavelength*1e9:.4f} nm")
print("tests ok")
```

Running it gives:

```
copper mass: 63.546 u; argon mass: 39.948 u
start energy: 5.0 eV; final energy: 0.5 eV
pressure: 0.5 Pa; gas temperature: 300 K
contact distance d: 0.30 nm
gas density: 1.207e+20 m^-3
hard-sphere cross-section: 0.2827 nm^2
mean free path: 2.93 cm
gamma (largest fractional loss): 0.9480
alpha = 1 - gamma: 0.0520
mean fractional loss gamma/2: 0.4740
exponent alpha/gamma: 0.0548
q^(-alpha/gamma): 1.1346
mean collisions N, formula: 3.589
mean collisions N, simulation: 3.586
MAIN RESULT mean path L, formula: 10.5 cm
MAIN RESULT mean path L, formula: 105 mm
mean path L, simulation: 10.52 cm
pressure times L: 5.26 Pa cm
simulated atoms per run: 200000
standard deviation of path: 7.1 cm
path percentiles 10, 50, 90: 2.7, 9.1, 20.1 cm
mean forward displacement: 8.8 cm
mean net distance from start: 9.9 cm
rough gap: 10 cm
uncollided fraction over gap: 0.0329
collisions from mean-energy rule: 3.584
mean log loss xi: 0.8379
collisions from log rule: 2.748
xi*N: 3.007; simulated mean log loss: 3.009
geometric-mean end energy: 0.247 eV
mean energy fraction at path L, formula: 0.1825
mean energy fraction at path L, simulation: 0.1826
path where mean energy is 10%: 14.2 cm
simulated energy fraction there: 0.1003
M=2m, q=0.2: N formula 3.006, sim 3.007
M=m, q=0.1: N formula 3.303, sim 3.304
thermal energy kT: 0.0259 eV
path ratio, thermal gas / cold gas: 1.010
soft cross-section at start energy: 0.1837 nm^2
soft cross-section at final energy: 0.3738 nm^2
continuous-loss path ratio, soft / hard spheres: 1.09
L scaled by continuous-loss ratio: 11.4 cm
heated gas temperature: 450 K
mean free path in heated gas: 4.39 cm
L in heated gas: 15.8 cm
relative de Broglie wavelength at end: 0.0132 nm
tests ok
```
